**Hall factor of a nondegenerate two-dimensional electron gas**

For a relaxation time τ = aE, where E is the kinetic energy and a is a constant, the low-field Hall mobility is 3/2 times the drift mobility. The program solves the Boltzmann equation with a full angular collision matrix for unscreened Coulomb scattering, and asserts that the ratio r = ne|R_H| equals 1.5, where n is the electron density and R_H the Hall coefficient. It also asserts that isotropic scattering gives r = 1, that the correction at 1 T follows the small-field formula, and that r approaches 1 in a strong magnetic field. Further assertions cover the Coulomb relaxation time, the two-dimensional Coulomb phase-shift sum, the triangular-well levels and the layer form factor. For the example at 300 K the output gives a drift mobility of 468 cm²/Vs and a Hall mobility of 702 cm²/Vs. With the neglected effects roughly sized for a moderately inverted Si(100)/SiO₂ layer, r ranges from about 1.1 to 2.2, so 3/2 is a result of the model and not a prediction for a device.

## Check in Python

```python
"""Hall factor of a nondegenerate two-dimensional electron gas.

Result under test: if the momentum relaxation time is tau = a*E (E = kinetic
energy), then Hall mobility / drift mobility = 3/2 at low magnetic field.
Symbols: x = E/kT, r = Hall mobility / drift mobility = n e |R_H|,
n_s = electron density, N_I = density of charged scatterers at the interface,
<<A>> = integral of A x exp(-x) dx over x from 0 to infinity.
SI units inside; engineering units in the printout.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import gamma, loggamma, ai_zeros

e, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
eps0 = const.epsilon_0

# Inputs: rough typical values for a moderately inverted Si(100)/SiO2 layer
T = 300.0
m_t, m_l = 0.19 * m0, 0.916 * m0
k_si, k_ox = 11.7, 3.9
n_s, N_I, N_dep = 1e15, 2e15, 1e16          # per m^2
mu_lattice = 0.1                            # m^2/Vs
B_example = 1.0                             # tesla
kT = kB * T
eps = eps0 * (k_si + k_ox) / 2
m = m_t

# Energy grid: x = u^2, midpoint rule in u
u_max, n_u = 7.0, 400
du = u_max / n_u
u = (np.arange(n_u) + 0.5) * du
x = u**2
dx = 2 * u * du
k = np.sqrt(2 * m * kT * x) / hbar
k_th = np.sqrt(2 * m * kT) / hbar


def average(values):
    return np.sum(values * x * np.exp(-x) * dx)


def hall_factor(tau):
    return average(tau**2) / average(tau)**2


def bare(q):
    return e**2 / (2 * eps * q)


def golden_rule_rate(potential):
    """Momentum relaxation rate at each energy by an angular integral."""
    n_ang = 400
    th = (np.arange(n_ang) + 0.5) * np.pi / n_ang
    q = 2 * k[:, None] * np.sin(th / 2)
    integrand = potential(q)**2 * (1 - np.cos(th))
    return N_I * m / (np.pi * hbar**3) * integrand.sum(1) * np.pi / n_ang


def kinetic_solution(potential, B, n_ang=64):
    """Solve the Boltzmann equation with the full collision matrix.

    Returns drift-type mobility sigma_xx/(n e) and n e |R_H|.
    """
    th = 2 * np.pi * np.arange(n_ang) / n_ang
    i = np.arange(n_ang)
    diff = i[:, None] - i[None, :]
    off = diff != 0
    half = np.where(off, diff * np.pi / n_ang, 1.0)
    derivative = np.where(off, 0.5 * (-1.0)**diff / np.tan(half), 0.0)
    q = 2 * k[:, None, None] * np.abs(np.sin(half))
    W = N_I * m / (2 * np.pi * hbar**3) * potential(q)**2
    W = W * (2 * np.pi / n_ang) * off
    out_rate = W.sum(2)
    omega = e * B / m
    A = omega * derivative - W
    A[:, i, i] += out_rate
    # The uniform mode is conserved; this term only makes the matrix regular.
    A += out_rate[:, :1, None] / n_ang
    rhs = np.broadcast_to(np.cos(th)[:, None], (n_u, n_ang, 1))
    g = np.linalg.solve(A, rhs)[:, :, 0]
    # current = sum of velocity times distribution; density = sum of f0
    E = x * kT
    v2 = 2 * E / m
    f0 = np.exp(-x)
    density = np.sum(f0 * dx)
    mob_x = e * np.sum(v2 * (g * np.cos(th)).mean(1) * f0 / kT * dx) / density
    mob_y = e * np.sum(v2 * (g * np.sin(th)).mean(1) * f0 / kT * dx) / density
    return mob_x, mob_y / (B * (mob_x**2 + mob_y**2))


# ---- Derived formulas for the model --------------------------------------
a = 16 * eps**2 * hbar / (N_I * e**4)
tau_kT = a * kT
tau_mean = 2 * tau_kT
mu_drift = e * tau_mean / m
mu_hall = 1.5 * mu_drift

# Scattering law and moments
rate_bare = golden_rule_rate(bare)
assert np.allclose(1 / rate_bare, a * kT * x, rtol=1e-8)
for s in (0.0, 0.5, 1.0, 1.5):
    assert abs(hall_factor(x**s) / (gamma(2 + 2*s) / gamma(2 + s)**2) - 1) < 1e-5
mean1, mean2 = average(x), average(x**2)
assert abs(mean1 - 2) < 1e-5 and abs(mean2 - 6) < 1e-5

# Full kinetic solution. The angular grid leaves out exact forward scattering,
# which for the bare charge carries a share 1/n_ang of the relaxation rate.
n_ang = 64
mob_num, r_num = kinetic_solution(bare, 0.01, n_ang)
assert abs(mob_num * (n_ang - 1) / n_ang / mu_drift - 1) < 1e-4
assert abs(r_num - 1.5) < 1e-4
r_iso = kinetic_solution(lambda q: bare(k_th) + 0 * q, 0.01)[1]
assert abs(r_iso - 1) < 1e-4
r_B = kinetic_solution(bare, B_example)[1]
r_B_formula = 1.5 * (1 - 1.25 * (mu_drift * B_example)**2)
assert abs(r_B - r_B_formula) < 5e-4 and 1.5 - r_B > 2e-3
B_high = 100 * m / (e * tau_kT)
r_high = kinetic_solution(bare, B_high)[1]
assert abs(r_high - 1) < 5e-3

# ---- Neglected effects ----------------------------------------------------
# Degeneracy: Fermi function with the density of the lowest subband
N_2D = 2 * m * kT / (np.pi * hbar**2)
z_fug = np.expm1(n_s / N_2D)
f = 1 / (1 + np.exp(x) / z_fug)
wF = x * f * (1 - f) * dx
assert abs(np.sum(f * dx) * N_2D / n_s - 1) < 1e-3
r_deg = np.sum(wF * x**2) * np.sum(wF) / np.sum(wF * x)**2
assert abs(r_deg - 1.5 * (1 - z_fug / 8)) < 1e-3

# Screening by the nondegenerate electrons
q_s = e**2 * n_s / (2 * eps * kT)


def screened(q):
    return e**2 / (2 * eps * (q + q_s))


# Triangular well: energies and mean depth from a finite-difference solution
h = 0.01
zg = h * np.arange(1, 2000)
lev, vec = eigh_tridiagonal(2 / h**2 + zg, -np.ones(len(zg) - 1) / h**2,
                            select='i', select_range=(0, 5))
assert np.allclose(lev, -ai_zeros(6)[0], atol=1e-3)
field = e * N_dep / (eps0 * k_si)


def well_energy(mz):
    return (hbar**2 / (2 * mz))**(1/3) * (e * field)**(2/3)


z_av = np.sum(zg * vec[:, 0]**2) * well_energy(m_l) / (e * field)
b = 3 / z_av


def form_factor(q):
    return (b / (b + q))**3


zz = (np.arange(20000) + 0.5) * 40 / b / 20000
dens = b**3 / 2 * zz**2 * np.exp(-b * zz)
dz = zz[1] - zz[0]
assert abs(np.sum(dens * zz) * dz / z_av - 1) < 1e-5
assert abs(np.sum(dens * np.exp(-k_th * zz)) * dz / form_factor(k_th) - 1) < 1e-5

# Beyond the Born approximation: exact Coulomb scattering in a plane
a_B = 4 * np.pi * eps * hbar**2 / (m * e**2)
eta = 1 / (k * a_B)
eta_th = 1 / (k_th * a_B)
rate_exact = N_I * hbar / m * 2 * np.pi * eta * np.tanh(np.pi * eta)
ang_mom = np.arange(200001)
for et in (0.05, eta_th, 3.0):
    delta = loggamma(ang_mom + 0.5 + 1j * et).imag
    k_sigma = 4 * np.sum(np.sin(np.diff(delta))**2)
    assert abs(k_sigma / (2*np.pi*et*np.tanh(np.pi*et)) - 1) < 1e-4
born_from_exact = N_I * hbar / m * 2 * np.pi**2 * eta**2
assert np.allclose(born_from_exact, rate_bare, rtol=1e-8)
born_excess = np.pi * eta_th / np.tanh(np.pi * eta_th)

# Energy-independent lattice scattering added to the rate at each energy
rate_lat = e / (m * mu_lattice)
rate_thick = golden_rule_rate(lambda q: bare(q) * form_factor(q))
rate_all = golden_rule_rate(lambda q: screened(q) * form_factor(q)) + rate_lat
cases = {
    'screening': golden_rule_rate(screened),
    'layer thickness': rate_thick,
    'beyond Born': rate_exact,
    'lattice scattering': rate_bare + rate_lat,
    'screen+thick+lattice': rate_all,
}
summary = {}
for name, rate in cases.items():
    tau = 1 / rate
    slope = np.interp(2.0, x, np.gradient(np.log(tau), np.log(x)))
    summary[name] = (slope, hall_factor(tau), e * average(tau) / m)
    if name != 'screen+thick+lattice':
        assert (slope > 1) == (summary[name][1] > 1.5)

# Higher subbands and the four other valleys, each with the same tau = a*E
bands = []
for level in lev:
    bands.append((2, m_t, m_t, level * well_energy(m_l)))
    bands.append((4, m_t, m_l, level * well_energy(m_t)))
E_low = bands[0][3]
pop = np.array([g * np.sqrt(m1 * m2) * np.exp(-(E - E_low) / kT)
                for g, m1, m2, E in bands])
pop /= pop.sum()
inv_m = np.array([(1/m1 + 1/m2) / 2 for g, m1, m2, E in bands])
inv_mm = np.array([1 / (m1 * m2) for g, m1, m2, E in bands])
r_bands = 1.5 * np.sum(pop * inv_mm) / np.sum(pop * inv_m)**2
mu_bands = e * tau_mean * np.sum(pop * inv_m)

# ---- Printout --------------------------------------------------------------
cm2 = 1e4
print(f"temperature                     {T:.0f} K")
print(f"thermal energy kT               {kT/e*1e3:.2f} meV")
print(f"in-plane mass                   {m/m0:.2f} electron masses")
print(f"normal mass                     {m_l/m0:.3f} electron masses")
print(f"permittivity Si, SiO2, mean     {k_si}, {k_ox}, {eps/eps0:.1f}")
print(f"electron density n_s            {n_s/cm2:.1e} cm^-2")
print(f"interface charges N_I           {N_I/cm2:.1e} cm^-2")
print(f"depletion charges               {N_dep/cm2:.1e} cm^-2")
print("--- model tau = a E")
print(f"tau at E = kT                   {tau_kT*1e15:.2f} fs")
print(f"<<tau>>                         {tau_mean*1e15:.2f} fs")
print(f"<<x>>, <<x^2>> by quadrature    {mean1:.5f}, {mean2:.5f}")
print(f"drift mobility                  {mu_drift*cm2:.1f} cm^2/Vs")
print(f"Hall mobility                   {mu_hall*cm2:.1f} cm^2/Vs")
print(f"apparent Hall density           {n_s/1.5/cm2:.3e} cm^-2")
print("--- full kinetic solution")
print(f"r, Coulomb, 0.01 T              {r_num:.5f}")
print(f"r, isotropic scattering         {r_iso:.5f}")
print(f"mu*B at {B_example:.0f} T                     {mu_drift*B_example:.4f}")
print(f"r at {B_example:.0f} T, solved                {r_B:.4f}")
print(f"r at {B_example:.0f} T, small-field formula   {r_B_formula:.4f}")
print(f"r at omega*tau(kT) = 100        {r_high:.4f}")
print(f"r for tau ~ E^0.5               {gamma(3)/gamma(2.5)**2:.4f}")
print("--- neglected effects")
print(f"n_s / (band density * kT)       {n_s/N_2D:.4f}")
print(f"r with degeneracy               {r_deg:.4f}")
print(f"thermal wave number             {k_th*1e-9:.3f} nm^-1")
print(f"screening wave number           {q_s*1e-9:.3f} nm^-1")
print(f"depletion field in Si           {field*1e-8:.3f} MV/cm")
print(f"mean depth of electrons         {z_av*1e9:.2f} nm")
print(f"effective Bohr radius           {a_B*1e9:.2f} nm")
print(f"1/(k a_B) at E = kT             {eta_th:.2f}")
print(f"Born rate / exact rate at kT    {born_excess:.2f}")
print(f"lattice mobility (rough)        {mu_lattice*cm2:.0f} cm^2/Vs")
print("case: exponent at 2kT, r, drift mobility in cm^2/Vs")
for name, (slope, r, mob) in summary.items():
    print(f"  {name:21s} {slope:.2f}  {r:.3f}  {mob*cm2:.0f}")
print(f"next subband above lowest       {(bands[2][3]-E_low)/e*1e3:.1f} meV")
print(f"other valleys above lowest      {(bands[1][3]-E_low)/e*1e3:.1f} meV")
print(f"share in lowest subband         {pop[0]*100:.1f} %")
print(f"r with all subbands             {r_bands:.3f}")
print(f"drift mobility, all subbands    {mu_bands*cm2:.0f} cm^2/Vs")
print(f"hbar/(<<tau>> kT)               {hbar/(tau_mean*kT):.2f}")
print("OK")
```

Printed output:

```
temperature                     300 K
thermal energy kT               25.85 meV
in-plane mass                   0.19 electron masses
normal mass                     0.916 electron masses
permittivity Si, SiO2, mean     11.7, 3.9, 7.8
electron density n_s            1.0e+11 cm^-2
interface charges N_I           2.0e+11 cm^-2
depletion charges               1.0e+12 cm^-2
--- model tau = a E
tau at E = kT                   25.29 fs
<<tau>>                         50.59 fs
<<x>>, <<x^2>> by quadrature    2.00000, 6.00000
drift mobility                  468.3 cm^2/Vs
Hall mobility                   702.4 cm^2/Vs
apparent Hall density           6.667e+10 cm^-2
--- full kinetic solution
r, Coulomb, 0.01 T              1.50004
r, isotropic scattering         1.00003
mu*B at 1 T                     0.0468
r at 1 T, solved                1.4959
r at 1 T, small-field formula   1.4959
r at omega*tau(kT) = 100        1.0003
r for tau ~ E^0.5               1.1318
--- neglected effects
n_s / (band density * kT)       0.0244
r with degeneracy               1.4955
thermal wave number             0.359 nm^-1
screening wave number           0.045 nm^-1
depletion field in Si           0.155 MV/cm
mean depth of electrons         2.17 nm
effective Bohr radius           2.17 nm
1/(k a_B) at E = kT             1.28
Born rate / exact rate at kT    4.03
lattice mobility (rough)        1000 cm^2/Vs
case: exponent at 2kT, r, drift mobility in cm^2/Vs
  screening             0.92  1.426  570
  layer thickness       1.50  2.191  3015
  beyond Born           0.52  1.148  1276
  lattice scattering    0.68  1.225  289
  screen+thick+lattice  0.29  1.087  704
next subband above lowest       37.6 meV
other valleys above lowest      34.7 meV
share in lowest subband         38.4 %
r with all subbands             1.415
drift mobility, all subbands    378 cm^2/Vs
hbar/(<<tau>> kT)               0.50
OK
```
